**Bare +2 charges versus ab initio model potentials around an embedded O²⁻ ion**

For an O²⁻ ion in a model rock-salt array (charges $\pm Q$, $Q=2$, spacing $d=2.10$ Å, Madelung constant $\alpha$), the program solves closed-shell Hartree–Fock with the six cation neighbours as bare charges, frozen Mg²⁺ cores, model potentials $-Q/r+V_{\rm sr}-K_{\rm spectral}+\sum_c(-2\varepsilon_c)|c\rangle\langle c|$, or all-electron ions. Here $|c\rangle$ and $\varepsilon_c$ are core orbitals and levels, $P$ their projector, $V_{\rm sr}$ and $K$ the short-range Coulomb and exchange operators of the core, $\sigma$ the summed squared overlap with the cores, and $M_4$ the cubic fourth moment of the density. It asserts the Evjen against the Ewald $\alpha$, the cubic field coefficient against direct sums, $V_{\rm sr}\le0$ by integrals and by quadrature, the site level $-Q^2/2+\alpha Q/d$ against diagonalisation, $M_4=0$ without $f$ functions, the group energy with its variational bound, and the spectrum of $F-PF-FP$ against an explicitly orthogonalised basis. It also asserts spectral against full exchange, fitted against exact integrals, the over-repulsion identity and inequality for a basis lacking core functions, the orderings of gap, size and $M_4$ between bare and constrained models, and agreement of the model-potential HOMO and LUMO levels with frozen-core and all-electron ones. In the O-centred aug-cc-pVTZ basis bare charges narrow the HOMO–LUMO gap by 4.41 eV and enlarge $\langle r^2\rangle$ by 17%. Both figures belong to this basis and are not converged: further diffuse functions on O change them markedly. With $s$ functions on the site bare charges bind an empty level 15.4 eV below the HOMO. Model potentials match the all-electron HOMO and LUMO levels within 0.01 eV in the cluster basis, but in the O-centred basis, where the core functions are absent, they overshoot the gap of the explicitly orthogonalised model by 7 eV. The output also shows that the bare O-basis gap (14.73 eV) exceeds the all-electron cluster gap (12.94 eV), so gaps compare only within one basis, and that $M_4$ scatters in sign among the core-constrained models.

## Verification by program

```python
# Result under test: around O2- in a rock-salt array (charges +-Q, spacing d, Madelung constant
# alpha) bare +Q neighbours swell and distort the anion, narrow its Hartree-Fock HOMO-LUMO gap in
# the O-centred aug-cc-pVTZ basis, and bind a level -Q^2/2 + alpha*Q/d below O 2p once the site has functions.
# Orthogonality to the cation core orbitals |c> (levels eps_c, projector P) is the only repulsion:
# Huzinaga operator F - PF - FP; AIMP = -Q/r + V_sr - K_spectral + sum_c B_c|c><c|, B_c = -2 eps_c.
# V_sr: short-range core Coulomb; K: core exchange; s_c = <c|chi>; sigma = sum s_c^2;
# K4 = x^4+y^4+z^4-3r^4/5; M4 = integral of rho*K4; c4: cubic field coefficient. Atomic units inside.
import numpy as np
from scipy.linalg import eigh
from scipy.special import erfc, eval_legendre
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, df, lib

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
Q, Z, d_ang, nev = 2.0, 12.0, 2.10, 4
d = d_ang / ANG
print(f"Q = {Q:.0f}, d = {d_ang:.2f} A ({d:.4f} bohr), Evjen cube half-width {nev} d")

def cube(n):
    g = np.arange(-n, n + 1)
    return np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T

# Madelung constant: Ewald sum against the Evjen array
eta = 2.0
pts = cube(6); pts = pts[np.abs(pts).sum(1) > 0]; rr = np.linalg.norm(pts, axis=1)
hk = cube(9); hk = hk[np.all(hk % 2 == 1, axis=1)]; G2 = np.pi**2 * (hk**2).sum(1)
alpha = -(np.sum((-1.0)**pts.sum(1) * erfc(eta * rr) / rr)
          + np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2))) - 2 * eta / np.sqrt(np.pi))
idx = cube(nev); idx = idx[np.abs(idx).sum(1) > 0]
q_all = np.where(idx.sum(1) % 2 == 1, Q, -Q) * 0.5**(np.abs(idx) == nev).sum(1)
R_all = idx * d
near = np.abs(idx).sum(1) == 1
sites = R_all[near]
a_anion = np.sum(q_all / np.linalg.norm(idx, axis=1)) / Q
dist = np.linalg.norm(idx - np.array([1, 0, 0]), axis=1); keep = dist > 0
a_cation = 1.0 - np.sum(q_all[keep] / dist[keep]) / Q
assert abs(a_anion - alpha) < 1e-3 and abs(a_cation - alpha) < 1e-3
VM = alpha * Q / d
print(f"alpha: Ewald {alpha:.5f}, Evjen anion site {a_anion:.5f}, cation site {a_cation:.5f}")
print(f"alpha*Q/d = {VM*EV:.3f} eV ({VM:.4f} hartree)")

# cubic field coefficient against direct sums along <111>
Rn = np.linalg.norm(R_all, axis=1)
c4_six = 35 * Q / (4 * d**5)
c4_all = 2.5 * np.sum(q_all * eval_legendre(4, R_all[:, 2] / Rn) / Rn**5)
r0 = 0.05 * d; p = r0 * np.ones(3) / np.sqrt(3); K4p = np.sum(p**4) - 0.6 * r0**4
for m, c4 in ((near, c4_six), (near | ~near, c4_all)):
    dU = -np.sum(q_all[m] * (1 / np.linalg.norm(R_all[m] - p, axis=1) - 1 / Rn[m]))
    assert abs(dU / (-c4 * K4p) - 1) < 5e-3      # l=6 term is of order (r/d)^2
print(f"c4: six neighbours {c4_six*EV/ANG**4:.4f}, whole array {c4_all*EV/ANG**4:.4f} eV/A^4")

def pot(m, R, q):
    R = np.ascontiguousarray(np.atleast_2d(R), dtype=float); q = np.atleast_1d(q); v = 0
    for i in range(0, len(R), 150):
        v = v - np.einsum('kij,k->ij', m.intor('int1e_grids', hermi=1, grids=R[i:i+150]), q[i:i+150])
    return v

def jk(B, c):
    n, m, _ = B.shape
    X = (B.reshape(-1, m) @ c).reshape(n, m, -1)
    rho = 2 * np.einsum('Pik,ik->P', X, c)
    Y = X.transpose(1, 0, 2).reshape(m, -1)
    return (rho @ B.reshape(n, -1)).reshape(m, m), Y @ Y.T

def space(T, S, B):
    w, U = np.linalg.eigh(T.T @ S @ T)
    X = T @ (U[:, w > 1e-8] / np.sqrt(w[w > 1e-8]))
    t = (B.reshape(-1, B.shape[1]) @ X).reshape(B.shape[0], B.shape[1], -1)
    return X, np.ascontiguousarray(np.matmul(X.T, t)), S

def rhf(sp, h, nocc, C0, shift=0.4, cores=None, tol=1e-7):
    X, B, S = sp
    h = X.T @ h @ X; c = X.T @ S @ C0; Fs, es = [], []
    if cores is not None:
        pc_ = X.T @ S @ cores; P = pc_ @ pc_.T
    for it in range(200):
        J, K = jk(B, c); F = h + J - K
        E = np.einsum('ik,ij,jk->', c, h + F, c, optimize=True)
        if cores is not None:
            F = F - P @ F - F @ P
        if it > 0:
            D = c @ c.T; err = F @ D - D @ F
            if np.abs(err).max() < tol:
                e, U = np.linalg.eigh(F)
                assert abs(np.sum((U[:, :nocc].T @ c)**2) - nocc) < 1e-6   # aufbau holds
                return e, X @ U, E
            Fs.append(F); es.append(err.ravel()); Fs, es = Fs[-8:], es[-8:]
            if len(Fs) > 1:
                A = np.array([x - es[-1] for x in es[:-1]]).T
                a = np.linalg.lstsq(A, -es[-1], rcond=1e-10)[0]
                F = Fs[-1] + sum(ai * (f - Fs[-1]) for ai, f in zip(a, Fs[:-1]))
            F = F + shift * (np.eye(len(F)) - D)
        c = np.linalg.eigh(F)[1][:, :nocc]
    raise RuntimeError("SCF not converged")

# free Mg2+ ion, exact integrals
ion = gto.M(atom=[['Mg', (0, 0, 0)]], basis='6-31g', charge=2, unit='Bohr', verbose=0)
ni = ion.nao
w, U = np.linalg.eigh(ion.intor('int2e').reshape(ni * ni, ni * ni))
Bi = np.ascontiguousarray((U[:, w > 1e-11] * np.sqrt(w[w > 1e-11])).T).reshape(-1, ni, ni)
e_ion, C_ion, _ = rhf(space(np.eye(ni), ion.intor('int1e_ovlp'), Bi),
                      ion.intor('int1e_kin') + ion.intor('int1e_nuc'), 5, np.zeros((ni, 1)), tol=1e-8)
e_free, C_ion = e_ion[:5], C_ion[:, :5]
xg, wg = np.polynomial.legendre.leggauss(300)
for ra in (0.2, 0.5, 1.0):
    r = ra / ANG
    direct = -(Z - Q) / r - np.sum(pot(ion, [0., 0., r], 1.0) * (2 * C_ion @ C_ion.T))
    s = r + (15 - r) * (xg + 1) / 2
    xyz = np.zeros((len(s), 3)); xyz[:, 2] = s
    rho = 2 * ((ion.eval_gto('GTOval_sph', xyz) @ C_ion)**2).sum(1)
    quad = -np.sum(wg * (15 - r) / 2 * 4 * np.pi * s**2 * rho * (1 / r - 1 / s))
    assert abs(direct - quad) < 1e-6 and direct < 0
    print(f"r = {ra:.1f} A: V_sr = {direct*EV:.3f} eV, -Q/r = {-Q/r*EV:.3f} eV")

# cluster operators
mol = gto.M(atom=[['O', (0, 0, 0)]] + [['Mg', tuple(R)] for R in sites], charge=10, unit='Bohr',
            basis={'O': 'aug-cc-pvtz', 'Mg': '6-31g'}, verbose=0)
nao = mol.nao; nO = nao - 6 * ni; I = np.eye(nao); EO = I[:, :nO]
S = mol.intor('int1e_ovlp')
B = lib.unpack_tril(df.incore.cholesky_eri(mol, auxbasis='def2-universal-jkfit'))
h0 = mol.intor('int1e_kin') + pot(mol, [0., 0., 0.], 8.0) + pot(mol, R_all[~near], q_all[~near])
V1 = pot(mol, sites, np.ones(6))
r2 = mol.intor('int1e_r2')
r4 = mol.intor('int1e_rrrr', comp=81).reshape(3, 3, 3, 3, nao, nao)
K4 = np.einsum('aaaaij->ij', r4) - 0.6 * np.einsum('aabbij->ij', r4)
Cc = np.zeros((nao, 30))
for k in range(6):
    Cc[nO + k * ni:nO + (k + 1) * ni, 5 * k:5 * k + 5] = C_ion
Scc = Cc.T @ S @ Cc; w, U = np.linalg.eigh(Scc); Cc = Cc @ (U / np.sqrt(w)) @ U.T
print(f"basis: O {nO}, cluster {nao}, fitting {len(B)}; "
      f"max core-core overlap {np.abs(Scc-np.eye(30)).max():.1e}")
Jc, Kc = jk(B, Cc)
Vsr = (Z - Q) * V1 + Jc
prim = sorted({(sh[0], t[0]) for sh in gto.basis.load('6-31g', 'Mg') for t in sh[1:]})
pb = {'Mg': [[l, [e, 1.0]] for l, e in prim]}
p1 = gto.M(atom=[['Mg', (0, 0, 0)]], basis=pb, charge=2, unit='Bohr', verbose=0)
p6 = gto.M(atom=[['Mg', tuple(R)] for R in sites], basis=pb, unit='Bohr', verbose=0)
Spp = p1.intor('int1e_ovlp'); npr = p1.nao
Cp = np.linalg.solve(Spp, gto.intor_cross('int1e_ovlp', p1, ion) @ C_ion)
Kpp = 0.5 * scf.hf.get_jk(p1, 2 * Cp @ Cp.T, hermi=1)[1]
Sx = gto.intor_cross('int1e_ovlp', p6, mol); Ksr = 0
for k in range(6):
    W = np.linalg.solve(Spp, Sx[k * npr:(k + 1) * npr]); Ksr = Ksr + W.T @ Kpp @ W
e_emb = np.tile(e_free + VM, 6)
Proj = S @ (Cc * (-2 * e_emb)) @ Cc.T @ S
h_bare = h0 + Q * V1; h_ae = h0 + Z * V1
h_fc = h_bare + Vsr - Kc; h_np = h_bare + Vsr - Ksr; h_aimp = h_np + Proj

# self-consistent models
molO = gto.M(atom=[['O', (0, 0, 0)]], basis='aug-cc-pvtz', unit='Bohr', verbose=0)
w, U = np.linalg.eigh(np.asarray(scf.hf.init_guess_by_minao(molO)))
guess = EO @ (U[:, w > 1e-8] * np.sqrt(w[w > 1e-8] / 2))
spO = space(EO, S, B)
nof = [i for i, lab in enumerate(mol.ao_labels(fmt=None)[:nO]) if lab[2][-1] != 'f']
res = {}
res['bare, O spdf'] = rhf(spO, h_bare, 5, guess, shift=1.0)
Cb = res['bare, O spdf'][1][:, :5]
res['bare, O spd'] = rhf(space(I[:, nof], S, B), h_bare, 5, Cb)
res['no projector, O'] = rhf(spO, h_np, 5, Cb)
res['AIMP, O'] = rhf(spO, h_aimp, 5, Cb)
res['orthogonal, O'] = rhf(space(EO - Cc @ (Cc.T @ S @ EO), S, B), h_fc, 5, Cb)
spOC = space(np.hstack([EO, Cc]), S, B)
res['Huzinaga, O+core'] = rhf(spOC, h_fc, 5, res['AIMP, O'][1][:, :5], cores=Cc)
Co = res['orthogonal, O'][1][:, :5]
res['AIMP, O+core'] = rhf(spOC, h_aimp, 5, Co)
spF = space(I, S, B); Cdet = np.hstack([Co, Cc])
res['AIMP, cluster'] = rhf(spF, h_aimp, 5, Co, shift=0.2, tol=1e-6)
res['all-electron'] = rhf(spF, h_ae, 35, Cdet, shift=0.2, tol=1e-6)
tab = {}
print("model               HOMO/eV  LUMO/eV  gap/eV  <r2>/A^2  M4/A^4")
for name, (e, C, E) in res.items():
    n = 35 if name == 'all-electron' else 5
    D = 2 * C[:, :n] @ C[:, :n].T - (2 * Cc @ Cc.T if n == 35 else 0)
    t = tab[name] = (e[n-1], e[n], e[n] - e[n-1], np.sum(D * r2), np.sum(D * K4))
    print(f"{name:18s} {t[0]*EV:8.3f} {t[1]*EV:8.3f} {t[2]*EV:7.3f} {t[3]*ANG**2:8.4f} {t[4]*ANG**4:8.4f}")
b, o, npj, aO = tab['bare, O spdf'], tab['orthogonal, O'], tab['no projector, O'], tab['AIMP, O']
aC, aF, ae = tab['AIMP, O+core'], tab['AIMP, cluster'], tab['all-electron']
assert abs(tab['bare, O spd'][4]) < 1e-5 and b[4] > 1e-3 and b[4] > o[4] and b[4] > aO[4]
assert b[2] < o[2] and b[3] > o[3] and b[3] > aO[3]
assert npj[1] < b[1] and npj[3] > b[3]
assert abs(aC[0] - o[0]) < 0.015 and abs(aC[1] - o[1]) < 0.015     # spectral K; cores not exact eigenvectors
assert abs(aC[2] - o[2]) < 0.3 * (o[2] - b[2])
assert abs(aF[0] - ae[0]) < 0.02 and abs(aF[1] - ae[1]) < 0.02 and abs(aF[3] / ae[3] - 1) < 0.03
print(f"gap narrowing by bare charges (O basis): {(o[2]-b[2])*EV:.3f} eV ({o[2]-b[2]:.4f} hartree)")
print(f"swelling of <r2> by bare charges: {100*(b[3]/o[3]-1):.1f} %")

# group energy, variational bound, Huzinaga spectrum, embedded core levels
J, K = jk(B, Cdet); Fdet = h_ae + J - K
E_det = np.sum(Cdet * ((h_ae + Fdet) @ Cdet))
E_core = np.sum(Cc * ((2 * h_ae + Jc - Kc) @ Cc))
assert abs(E_det - E_core - res['orthogonal, O'][2]) < 1e-6 and E_det > res['all-electron'][2]
print(f"E(frozen core, O basis) - E(all-electron) = {(E_det-res['all-electron'][2])*EV:.3f} eV")
Fcc = Cc.T @ Fdet @ Cc
union = np.sort(np.concatenate([res['orthogonal, O'][0], -np.linalg.eigvalsh(Fcc)]))
dev = np.abs(union - res['Huzinaga, O+core'][0]).max()
assert dev < 2e-5
print(f"Huzinaga spectrum vs constrained + reflected levels: max dev {dev*EV:.1e} eV")
assert np.abs(np.diag(Fcc) - e_emb).max() < 0.08       # penetration and exchange of one real anion
dg = np.diag(Fcc).reshape(6, 5).mean(0)
for lab, sl in (('1s', slice(0, 1)), ('2s', slice(1, 2)), ('2p', slice(2, 5))):
    f = e_free[sl].mean()
    print(f"Mg2+ {lab}: free {f*EV:.2f}, embedded {(f+VM)*EV:.2f}, <c|F|c> {dg[sl].mean()*EV:.2f},"
          f" B {-2*(f+VM)*EV:.2f} eV")

# first-order decomposition on the bare orbitals
net, sig = [], []
eb, Cball, _ = res['bare, O spdf']
for lab, i in (('HOMO', 4), ('LUMO', 5)):
    x = Cball[:, i]; s2 = (Cc.T @ S @ x)**2
    v, kx, ks, pk = x @ Vsr @ x, x @ Kc @ x, x @ Ksr @ x, np.sum((eb[i] - e_emb) * s2)
    assert v < 0 < kx and abs(ks / kx - 1) < 0.2       # primitives span only l = 0, 1
    net.append(v - kx + pk); sig.append(s2.sum())
    print(f"{lab}: sigma {s2.sum():.4f}; V_sr {v*EV:.3f}, -K {-kx*EV:.3f}, -K_spectral {-ks*EV:.3f} eV")
    print(f"{lab}: Pauli {pk*EV:.3f}, net {net[-1]*EV:.3f}, projector {x@Proj@x*EV:.3f} eV")
assert 0 < net[0] < net[1] and sig[0] < sig[1]
sig_a = np.sum((Cc.T @ S @ res['AIMP, cluster'][1][:, 4])**2)
assert sig_a < 0.2 * sig[0]
print(f"residual HOMO sigma, AIMP in cluster basis: {sig_a:.1e}")

# over-repulsion at fixed all-electron Fock operator with its own core eigenvectors
e, C, _ = res['all-electron']
assert e[5] < -40 and -25 < e[6] < -15 and e[30] < -1.6 < e[31]
ci = list(range(6)) + list(range(7, 31)); Ck, ek = C[:, ci], e[ci]
F = S @ (C * e) @ C.T @ S
Fa = F + S @ (Ck * (-2 * ek)) @ Ck.T @ S
ea, Ua = eigh(Fa[:nO, :nO], S[:nO, :nO])
T = EO - Ck @ (Ck.T @ S @ EO)
eo = eigh(T.T @ F @ T, T.T @ S @ T, eigvals_only=True)
assert eo[5] < -ek.max() and np.all(ea[:6] > eo[:6] - 1e-8) and ea[5] > eo[5] + 1e-3
y = T @ Ua[:, 5]; lam = (y @ F @ y) / (y @ S @ y); s2 = (Ck.T @ S @ EO @ Ua[:, 5])**2
assert abs(ea[5] - lam - np.sum((-ek - lam) * s2)) < 1e-7
print(f"fixed F, O basis: HOMO AIMP {ea[4]*EV:.3f}, orthogonal {eo[4]*EV:.3f} eV")
print(f"fixed F, O basis: LUMO AIMP {ea[5]*EV:.3f}, orthogonal {eo[5]*EV:.3f} eV")
print(f"LUMO trial: lambda {lam*EV:.3f} eV, excess {(ea[5]-lam)*EV:.3f} eV, sigma {s2.sum():.4f}")

# level bound by one bare charge: s probe functions on the site, exact integrals
mp = gto.M(atom=[['O', (0, 0, 0)], ['He', (d, 0, 0)]], unit='Bohr', verbose=0,
           basis={'O': 'aug-cc-pvtz', 'He': [[0, [0.15 * 2.6**k, 1.0]] for k in range(12)]})
Sp = mp.intor('int1e_ovlp'); hl = mp.intor('int1e_kin') + pot(mp, R_all, q_all)
V0 = pot(mp, [0., 0., 0.], 1.0)
pred = -Q**2 / 2 + VM
lat = eigh((hl - Q * V0)[nO:, nO:], Sp[nO:, nO:], eigvals_only=True)[0]
assert abs(lat - pred) < 1e-3
Cq = np.zeros((mp.nao, 5)); Cq[:nO] = Cb[:nO]
vj, vk = scf.hf.get_jk(mp, 2 * Cq @ Cq.T, hermi=1)
Fp = hl + 8 * V0 + vj - 0.5 * vk
ex = eigh(Fp[:nO, :nO], Sp[:nO, :nO], eigvals_only=True)
assert abs(ex[4] - b[0]) < 5e-3 and abs(ex[5] - b[1]) < 5e-3
print(f"bare, exact integrals: HOMO {ex[4]*EV:.3f}, LUMO {ex[5]*EV:.3f} eV")
Tq = np.eye(mp.nao) - Cq @ Cq.T @ Sp
w, U = np.linalg.eigh(Tq.T @ Sp @ Tq); Xq = Tq @ (U[:, w > 1e-8] / np.sqrt(w[w > 1e-8]))
low = np.linalg.eigvalsh(Xq.T @ Fp @ Xq)[0]
assert abs(low - pred) < 0.08 and low < ex[4] - 0.2
print(f"site level: -Q^2/2 = {-Q**2/2*EV:.3f} eV; formula {pred*EV:.3f} eV ({pred:.4f} hartree)")
print(f"site level: point lattice {lat*EV:.3f} eV, beside the HF anion {low*EV:.3f} eV")
print(f"lowest empty level minus HOMO with site functions: {(low-ex[4])*EV:.3f} eV")
print("success")
```

Running it gives:

```
Q = 2, d = 2.10 A (3.9684 bohr), Evjen cube half-width 4 d
alpha: Ewald 1.74756, Evjen anion site 1.74772, cation site 1.74741
alpha*Q/d = 23.966 eV (0.8807 hartree)
c4: six neighbours 6.1701, whole array 6.3087 eV/A^4
r = 0.2 A: V_sr = -207.820 eV, -Q/r = -143.996 eV
r = 0.5 A: V_sr = -8.894 eV, -Q/r = -57.599 eV
r = 1.0 A: V_sr = -0.067 eV, -Q/r = -28.799 eV
basis: O 46, cluster 124, fitting 749; max core-core overlap 6.7e-04
model               HOMO/eV  LUMO/eV  gap/eV  <r2>/A^2  M4/A^4
bare, O spdf        -14.973   -0.243  14.730   6.9141   0.0509
bare, O spd         -14.914   -0.235  14.679   6.9048   0.0000
no projector, O     -19.300   -8.982  10.318   8.8068   0.0933
AIMP, O              -8.797   17.626  26.424   5.2873  -0.0189
orthogonal, O       -11.820    7.316  19.136   5.9013   0.0221
Huzinaga, O+core    -11.820    7.316  19.136   5.9013   0.0221
AIMP, O+core        -11.789    7.320  19.109   5.8888  -0.0253
AIMP, cluster       -11.802    1.134  12.937   5.8908  -0.0035
all-electron        -11.804    1.139  12.942   5.8852  -0.0295
gap narrowing by bare charges (O basis): 4.406 eV (0.1619 hartree)
swelling of <r2> by bare charges: 17.2 %
E(frozen core, O basis) - E(all-electron) = 0.045 eV
Huzinaga spectrum vs constrained + reflected levels: max dev 1.6e-05 eV
Mg2+ 1s: free -1354.36, embedded -1330.39, <c|F|c> -1330.24, B 2660.78 eV
Mg2+ 2s: free -122.07, embedded -98.11, <c|F|c> -98.16, B 196.21 eV
Mg2+ 2p: free -81.88, embedded -57.91, <c|F|c> -57.96, B 115.83 eV
HOMO: sigma 0.0219; V_sr -0.313, -K -0.713, -K_spectral -0.700 eV
HOMO: Pauli 1.662, net 0.636, projector 3.980 eV
LUMO: sigma 0.1211; V_sr -2.848, -K -4.731, -K_spectral -4.728 eV
LUMO: Pauli 13.439, net 5.860, projector 26.937 eV
residual HOMO sigma, AIMP in cluster basis: 6.4e-05
fixed F, O basis: HOMO AIMP -10.509, orthogonal -11.803 eV
fixed F, O basis: LUMO AIMP 16.937, orthogonal 7.322 eV
LUMO trial: lambda 16.089 eV, excess 0.847 eV, sigma 0.0202
bare, exact integrals: HOMO -14.973, LUMO -0.243 eV
site level: -Q^2/2 = -54.423 eV; formula -30.457 eV (-1.1193 hartree)
site level: point lattice -30.459 eV, beside the HF anion -30.340 eV
lowest empty level minus HOMO with site functions: -15.367 eV
success
```
